\section*{Zeros of $Z_N(\xi)$ and the breakdown of $\xi$-extrapolation}

\subsection*{Premises and conventions}

I consider $N\ge 2$ particles of equal mass and equal spin projection at inverse temperature $\beta=1/(k_BT)$. The Hamiltonian $H$ acts on the states of $N$ labelled particles and commutes with every permutation $P$ of the labels. With $c(P)$ the number of cycles of $P$, fixed points included, I define
\begin{equation}\label{eq:def}
Z_N(\xi)=\frac{1}{N!}\sum_P \xi^{\,N-c(P)}\,\mathrm{Tr}\left(Pe^{-\beta H}\right),\qquad
E(\xi)=-\frac{\partial_\beta Z_N(\xi)}{Z_N(\xi)} .
\end{equation}
The derivative is taken at fixed $\xi$ and fixed volume, and $\xi^0=1$. A cycle of length $l$ is a product of $l-1$ transpositions, so the sign of $P$ is $(-1)^{N-c(P)}$. Hence $\xi=1$ gives bosons, $\xi=0$ Boltzmann particles and $\xi=-1$ fermions.

For a kinetic energy plus a real potential, the Feynman--Kac formula writes each trace as an integral, with positive weight, over paths whose end points are the starting points permuted by $P$. For $\xi\ge0$ the weights therefore define a probability distribution. For fermions, paths drawn with the bosonic weight carry the sign of $P$, whose mean is $s=Z_N(-1)/Z_N(1)$. By $\xi$-extrapolation I mean an estimate of $E(-1)$ from $E$ at $\xi\ge0$, either by the Taylor series about $\xi=0$ or by a polynomial through chosen points.

Unless I say otherwise, the particles do not interact. The orbitals form an infinite discrete sequence with energies $\varepsilon_0<\varepsilon_1\le\varepsilon_2\le\dots$, so the lowest one is non-degenerate, and the sums
\begin{equation}\label{eq:zl}
z_l=\sum_i e^{-l\beta\varepsilon_i},\qquad l=1,2,\dots
\end{equation}
are finite for every $\beta>0$. I write $u\simeq v$ when $u/v\to1$ as $\beta\to\infty$ at fixed $N$ and volume.

\subsection*{Problem 1. The polynomial}

Show that $Z_N$ is a polynomial of degree $N-1$ in $\xi$ with positive coefficients. Find a recursion in $N$ and the generating function.

\paragraph{Solution.}
I take the trace in the basis of products of orbitals. A product state contributes when $P$ leaves it unchanged, which means that all particles on one cycle occupy the same orbital. The sum over that orbital gives $z_l$ for a cycle of length $l$. Since $N-c(P)$ is the sum of $l-1$ over the cycles,
\begin{equation}\label{eq:cycles}
N!\,Z_N(\xi)=\sum_P\ \prod_{\text{cycles of }P}\xi^{\,l-1}z_l .
\end{equation}
Every cycle number from 1 to $N$ occurs, so each power from $\xi^0$ to $\xi^{N-1}$ has a positive coefficient. The identity gives the constant term of $Z_N$, which is $z_1^N/N!$, and the $(N-1)!$ single cycles give the leading term $\xi^{N-1}z_N/N$. There are thus $N-1$ zeros, counted with multiplicity. None lies on the half-line $\xi\ge0$, and the non-real ones come in conjugate pairs.

For the recursion I single out the cycle that contains particle $N$. If its length is $l$, its other members can be chosen and ordered in $(N-1)!/(N-l)!$ ways, and the remaining particles contribute $(N-l)!\,Z_{N-l}$. With $Z_0=1$ this gives
\begin{equation}\label{eq:rec}
N Z_N=\sum_{l=1}^{N}\xi^{\,l-1}z_l\,Z_{N-l}.
\end{equation}
For the power series $G(t)=\sum_{N\ge0} Z_Nt^N$ the recursion reads $\partial_t\ln G=\sum_l(\xi t)^{l-1}z_l$. I integrate from $t=0$, insert \eqref{eq:zl} and sum the logarithmic series for each orbital. For $\xi\ne0$ and small $|t|$ the result is
\begin{equation}\label{eq:gen}
G(t)=\prod_i\left(1-\xi t\,e^{-\beta\varepsilon_i}\right)^{-1/\xi}.
\end{equation}

\subsection*{Problem 2. From zeros to poles}

At a temperature where the zeros $\xi_j$ are simple, express $E(\xi)$ through them. Find the radius of its Taylor series about $\xi=0$ and the error of the truncated series at $\xi=-1$.

\paragraph{Solution.}
I factorise $Z_N(\xi)=Z_N(0)\prod_j(1-\xi/\xi_j)$. By the implicit function theorem a simple zero is a differentiable function of $\beta$, with velocity
\begin{equation}\label{eq:res}
r_j=\frac{d\xi_j}{d\beta}=-\left.\frac{\partial_\beta Z_N}{\partial_\xi Z_N}\right|_{\xi=\xi_j}.
\end{equation}
Each factor contributes $-\partial_\beta\ln(1-\xi/\xi_j)=r_j\xi/[\xi_j(\xi-\xi_j)]$ to the energy, so
\begin{equation}\label{eq:poles}
E(\xi)=E(0)+\sum_{j=1}^{N-1}r_j\left(\frac{1}{\xi-\xi_j}+\frac{1}{\xi_j}\right).
\end{equation}
A zero that moves with temperature is therefore a simple pole of $E$, and its residue is its velocity. A zero with $r_j=0$ gives no pole, so I will have to check the residues separately.

Expanding each term as a geometric series gives
\begin{equation}\label{eq:taylor}
E(\xi)=E(0)+\sum_{m\ge1}c_m\xi^m,\qquad c_m=-\sum_j r_j\,\xi_j^{-m-1}.
\end{equation}
The Taylor series of a rational function converges up to its nearest pole, so the radius is
\begin{equation}\label{eq:radius}
R=\min\{\,|\xi_j| : r_j\ne0\,\}.
\end{equation}
Let $S_n(\xi)$ be the series cut after the power $\xi^n$. The omitted tail of the $j$th geometric series is $r_j(\xi/\xi_j)^{n+1}/(\xi-\xi_j)$. At the fermionic point I obtain
\begin{equation}\label{eq:rem}
S_n(-1)-E(-1)=\sum_j\frac{r_j}{1+\xi_j}\left(-\frac{1}{\xi_j}\right)^{n+1}.
\end{equation}
The series converges to the fermionic energy if $R>1$ and diverges at $\xi=-1$ if $R<1$. The criterion involves the modulus of the pole, so a non-real pole inside the unit circle causes divergence just as a real one does.

\subsection*{Problem 3. The low-temperature limit}

Find the limit of the polynomial and of its zeros as $\beta\to\infty$.

\paragraph{Solution.}
I remove the ground-state factor by defining
\begin{equation}\label{eq:f}
f(\xi,\beta)=N!\,e^{\beta N\varepsilon_0}Z_N(\xi),\qquad E(\xi)=N\varepsilon_0-\frac{\partial_\beta f}{f}.
\end{equation}
The function $f$ has the same zeros as $Z_N$. The cycle lengths of a permutation add up to $N$, so $f$ is the sum \eqref{eq:cycles} with each $z_l$ replaced by
\begin{equation}
e^{l\beta\varepsilon_0}z_l=1+\sum_{i\ge1}e^{-l\beta(\varepsilon_i-\varepsilon_0)} .
\end{equation}
Here the non-degeneracy enters: all the differences $\varepsilon_i-\varepsilon_0$ are positive. By dominated convergence this expression tends to 1 and its $\beta$-derivative tends to 0. Consequently the coefficients of $f$ tend to those of $Q_N(\xi)=\sum_P\xi^{N-c(P)}$, and the coefficients of $\partial_\beta f$ tend to zero.

To evaluate $Q_N$ I add particle $N$ to a permutation of the other $N-1$. Either it forms a cycle of its own, which leaves the exponent of $\xi$ unchanged, or it is inserted behind one of the $N-1$ others, which raises the exponent by one. Thus $Q_N=[1+(N-1)\xi]\,Q_{N-1}$ with $Q_1=1$, and
\begin{equation}\label{eq:limit}
\lim_{\beta\to\infty}e^{\beta N\varepsilon_0}Z_N(\xi)=\frac{Q_N(\xi)}{N!}=\frac{1}{N!}\prod_{k=1}^{N-1}(1+k\xi).
\end{equation}
The limiting zeros are simple and lie at $\xi=-1/k$ for $k=1,\dots,N-1$.

Now I draw small disjoint discs centred on these points. On their boundaries $f$ converges uniformly to $Q_N$, so by Rouch\'e's theorem each disc contains one zero of $f$ once $\beta$ is large enough. That zero is real, because otherwise its conjugate would be a second zero in the same disc. I label it
\begin{equation}
\xi_k=-\frac1k+\delta_k,\qquad \delta_k\to0 .
\end{equation}

The limit extends to interacting particles under the following premises: $H$ has a discrete spectrum $E_0<E_1\le\dots$ on the space of labelled particles, $\mathrm{Tr}\,e^{-\beta H}$ is finite, and the ground state is symmetric under permutations. The ground state then contributes $e^{-\beta E_0}$ to every trace. Since $P$ is unitary,
\begin{equation}
\left|e^{\beta E_0}\,\mathrm{Tr}\left(Pe^{-\beta H}\right)-1\right|\le\sum_{i\ge1}e^{-\beta(E_i-E_0)}\to0 ,
\end{equation}
and \eqref{eq:limit} holds with $E_0$ in place of $N\varepsilon_0$. For the remaining problems I return to non-interacting particles.

\subsection*{Problem 4. The points $\xi=-1/k$ at finite temperature}

Evaluate $Z_N(-1/k)$ for $k=1,\dots,N-1$ and find how it behaves at large $\beta$.

\paragraph{Solution.}
At $\xi=-1/k$ the generating function \eqref{eq:gen} becomes
\begin{equation}
G(t)=\prod_i\left(1+\frac{t}{k}\,e^{-\beta\varepsilon_i}\right)^{k}.
\end{equation}
I recognise the grand partition function, at fugacity $t/k$, of fermions that have $k$ internal states, or flavours, per orbital. Comparing the coefficients of $t^N$ gives
\begin{equation}\label{eq:flavour}
Z_N(-1/k)=k^{-N}Z_N^{[k]}>0 ,
\end{equation}
where $Z_N^{[k]}$ is the canonical partition function of $N$ such fermions, summed over all ways of sharing them among the flavours. So at finite $\beta$ no zero sits on a point $-1/k$, and each $\delta_k$ is different from zero.

The ground state of the $k$-flavour system is found by filling the orbitals in order, with $k$ particles each. I write its energy as $N\varepsilon_0+W_k$ and its degeneracy as $g_k$. For $k\le N-1$ the lowest orbital cannot hold all the particles, so $W_k>0$. At large $\beta$ the ground state dominates both the partition function and the mean energy, which gives
\begin{equation}\label{eq:value}
f(-1/k,\beta)\simeq N!\,k^{-N}g_k\,e^{-\beta W_k},\qquad
\partial_\beta f(-1/k,\beta)\simeq-W_k\,f(-1/k,\beta).
\end{equation}
In particular $E(-1/k)\to N\varepsilon_0+W_k$. The case $k=1$ is the fermionic ground-state energy, with $W_1=\sum_{i=0}^{N-1}(\varepsilon_i-\varepsilon_0)$.

\subsection*{Problem 5. Displacements, residues and the radius}

Find $\delta_k$ and $r_k$ at large $\beta$. Decide which poles lie in $[-1,0)$ and find the limit of $R$.

\paragraph{Solution.}
I first need the slope of the limiting polynomial at its zeros. The factor $1+k\xi$ has to be the one that is differentiated, and so
\begin{equation}\label{eq:slope}
Q_N'(-1/k)=k\prod_{j\ne k}\frac{k-j}{k}=(-1)^{N-1-k}\,k^{2-N}\,k!\,(N-1-k)! ,
\end{equation}
where $j$ runs from 1 to $N-1$. By the mean value theorem, $0=f(\xi_k,\beta)=f(-1/k,\beta)+\delta_k\,\partial_\xi f$, with the derivative taken between $-1/k$ and $\xi_k$. That derivative tends to $Q_N'(-1/k)$. With \eqref{eq:value} and \eqref{eq:slope} I find
\begin{equation}\label{eq:delta}
\delta_k\simeq-\frac{f(-1/k,\beta)}{Q_N'(-1/k)}\simeq(-1)^{N-k}\,\frac{N!\,g_k}{k^2\,k!\,(N-1-k)!}\,e^{-\beta W_k}.
\end{equation}

For the residue I apply the same theorem to $\partial_\beta f$:
\begin{equation}
\partial_\beta f(\xi_k,\beta)=\partial_\beta f(-1/k,\beta)+\delta_k\,\partial_\xi\partial_\beta f .
\end{equation}
By \eqref{eq:value} and \eqref{eq:delta}, the first term on the right is $\simeq W_k\delta_kQ_N'(-1/k)$. The second term divided by $\delta_k$ tends to zero, because the coefficients of $\partial_\beta f$ do. At a zero I may use $f$ in place of $Z_N$ in \eqref{eq:res}, and I get
\begin{equation}\label{eq:rk}
r_k\simeq-W_k\,\delta_k\ne0 .
\end{equation}
All $N-1$ zeros are therefore poles of $E$ at sufficiently large finite $\beta$, with residues that decay exponentially.

The poles with $k\ge2$ lie inside $(-1,0)$. The pole with $k=1$ depends on the parity of $N$, since $\delta_1$ has the sign $(-1)^{N-1}$. For odd $N$ it lies just above $-1$, and the interval contains $N-1$ poles. For even $N$ it lies just below $-1$, and the interval contains $N-2$.

The pole nearest the origin has $k=N-1$. In the ground state with $N-1$ flavours the lowest orbital is full and one particle occupies the level $\varepsilon_1$. If that level comprises $d$ orbitals, then $W_{N-1}=\varepsilon_1-\varepsilon_0$ and $g_{N-1}=(N-1)d$. Equations \eqref{eq:radius} and \eqref{eq:delta} give
\begin{equation}\label{eq:Rlow}
R-\frac{1}{N-1}\simeq\frac{Nd}{N-1}\,e^{-\beta(\varepsilon_1-\varepsilon_0)} .
\end{equation}
The Taylor radius thus tends to $1/(N-1)$ from above. For $N\ge3$ the series diverges at $\xi=-1$ at all sufficiently low temperatures.

I check the signs on $N=2$. There $Z_2=(z_1^2+\xi z_2)/2$, whose zero $-z_1^2/z_2$ lies below $-1$ because $z_1^2>z_2$. Expanding it gives $\delta_1\simeq-2d\,e^{-\beta(\varepsilon_1-\varepsilon_0)}$, in agreement with \eqref{eq:delta} and \eqref{eq:Rlow}.

\subsection*{Problem 6. What an extrapolation returns}

Consider an estimate $\sum_i w_iE(x_i)$ of $E(-1)$ with fixed nodes $x_i\ge0$ and fixed weights that add up to 1. Find its error as $\beta\to\infty$ and identify the term of \eqref{eq:poles} that it misses.

\paragraph{Solution.}
Polynomial interpolation is of this form, because it is linear in the data and reproduces a constant. For the parabola through $\xi=0$, $1/2$ and $1$, the Lagrange weights at $\xi=-1$ give
\begin{equation}\label{eq:fit}
E_{\mathrm{fit}}=6E(0)-8E(1/2)+3E(1).
\end{equation}
At each node $Q_N(x_i)>0$ and $\partial_\beta f\to0$, so \eqref{eq:f} gives $E(x_i)\to N\varepsilon_0$. Problem 4 gave $E(-1)\to N\varepsilon_0+W_1$. Hence
\begin{equation}\label{eq:miss}
\sum_iw_iE(x_i)-E(-1)\to-W_1 .
\end{equation}
The estimate tends to the bosonic ground-state energy and misses the whole energy that exclusion adds. A Taylor sum of fixed order does the same: the residues tend to zero while the poles stay away from the origin, so each $c_m$ in \eqref{eq:taylor} tends to zero.

The missing energy is in the term $k=1$ of \eqref{eq:poles}. At $\xi=-1$ its small residue is divided by an equally small distance, and \eqref{eq:rk} gives
\begin{equation}
\frac{r_1}{-1-\xi_1}=-\frac{r_1}{\delta_1}\to W_1 .
\end{equation}
At any fixed $\xi\ge0$ the same term tends to zero. The limits $\beta\to\infty$ and $\xi\to-1$ therefore do not commute. For $N\ge3$ two different poles are involved: the one near $-1/(N-1)$ sets the radius, and the one near $-1$ carries the missing energy $W_1$.

\subsection*{Problem 7. Seven electrons in a periodic cube: the zeros}

Take $N=7$ non-interacting electrons of the same spin in a periodic cube of side $L$. Find the zeros and the Taylor radius for reduced temperatures $\theta=k_BT/E_F$ from 2 to 0.25, where $E_F$ is the Fermi energy of the infinite spin-polarised gas of the same density.

\paragraph{Solution.}
For mass $m^*$ the orbitals are plane waves with energies $\Delta\,|\mathbf q|^2$, where $\mathbf q$ has integer components. The two energy scales are
\begin{equation}
\Delta=\frac{\hbar^2}{2m^*}\left(\frac{2\pi}{L}\right)^2,\qquad
E_F=\frac{\hbar^2}{2m^*}\left(\frac{6\pi^2N}{L^3}\right)^{2/3}.
\end{equation}
The sum \eqref{eq:zl} factorises over the three directions:
\begin{equation}\label{eq:cube}
z_l=\left(\sum_{q=-\infty}^{\infty}e^{-lbq^2}\right)^3,\qquad
b=\beta\Delta=\frac1\theta\left(\frac{4\pi}{3N}\right)^{2/3}.
\end{equation}
The zeros and $E/\Delta$ are thus fixed by $N$ and $\theta$. To attach a scale I treat the electrons as a model of a doped semiconductor with one isotropic parabolic band, an assumed mass $m^*=0.3\,m_e$ and an assumed density of $10^{18}\ \mathrm{cm^{-3}}$. This model has $L=19.1$ nm, $\Delta=13.7$ meV and $E_F=19.3$ meV.

The lowest orbital, $\mathbf q=0$, is non-degenerate with $\varepsilon_0=0$, and the next level has $d=6$ orbitals at energy $\Delta$. With $k$ flavours, $k$ electrons fill the lowest orbital and the other $7-k$ are spread over $6k$ states. Therefore
\begin{equation}
W_k=(7-k)\Delta,\qquad g_k=\binom{6k}{7-k},
\end{equation}
and \eqref{eq:delta} gives for the two outermost zeros
\begin{equation}\label{eq:seven}
\delta_6\simeq-7e^{-b},\qquad \delta_1\simeq42\,e^{-6b}.
\end{equation}
Since 7 is odd, all six poles lie in $(-1,0)$ at sufficiently low temperature, and $R\to1/6$.

At $\theta=0.25$ I find $7e^{-b}=0.409$, which exceeds the distance $1/30$ between the limiting zeros $-1/6$ and $-1/5$. For the requested range I therefore use the full polynomial. I build it from \eqref{eq:rec} and \eqref{eq:cube}, keeping $|q|\le12$, and solve for its six zeros numerically:

\begin{center}
\begin{tabular}{cccc}
$\theta$ & \multicolumn{3}{c}{zeros of $Z_7(\xi)$}\\ \hline
2 & $-12.9\pm3.20\,i$ & $-9.94\pm9.41\,i$ & $-3.48\pm14.8\,i$\\
1 & $-4.23\pm1.04\,i$ & $-3.18\pm3.03\,i$ & $-0.304\pm4.67\,i$\\
0.5 & $-1.47\pm0.324\,i$ & $-1.07\pm0.918\,i$ & $-0.200\pm1.14\,i$\\
0.25 & $-1+3.03 \times 10^{-5}$ and $-0.547$ & $-0.441\pm0.154\,i$ & $-0.247\pm0.239\,i$
\end{tabular}
\end{center}

The zeros are simple, and \eqref{eq:res} gives a non-zero residue for each, so $R$ is their smallest modulus. I list it together with the mean sign $s$:

\begin{center}
\begin{tabular}{ccccc}
$\theta$ & $T$ (K) & $b$ & $s$ & $R$\\ \hline
2 & $448$ & $0.355$ & $0.569$ & $13.3$\\
1 & $224$ & $0.710$ & $0.201$ & $4.36$\\
0.5 & $112$ & $1.42$ & $0.00618$ & $1.15$\\
0.25 & $56.0$ & $2.84$ & $2.75 \times 10^{-7}$ & $0.344$
\end{tabular}
\end{center}

At the three higher temperatures all zeros are non-real and lie outside the unit circle. At $\theta=0.25$ all six lie inside it. The zeros depend continuously on the coefficients, so they cross the circle between $\theta=0.5$ and $\theta=0.25$.

At $\theta=0.25$ two zeros are real and lie between $-1$ and $-1/2$. By \eqref{eq:flavour} the polynomial is positive at both ends of this interval, and it is negative between the two zeros. The radius is set by a non-real pair and is about twice the limit $1/6$.

To connect with Problem 5 I also evaluate the polynomial at $\theta=0.06$. There it changes sign six times on the negative axis, so all zeros are real. The nearest has $\delta_6=-5.075 \times 10^{-5}$, against $-5.071 \times 10^{-5}$ from \eqref{eq:seven}.

\subsection*{Problem 8. Seven electrons: the extrapolated energy}

For the same system, compare the Taylor sums and the parabola \eqref{eq:fit} with the fermionic energy.

\paragraph{Solution.}
I compute $E(\xi)$ from \eqref{eq:def} by differentiating the polynomial, and I define the relative errors
\begin{equation}
\eta_n=\frac{S_n(-1)-E(-1)}{E(-1)},\qquad
\eta_{\mathrm{fit}}=\frac{E_{\mathrm{fit}}-E(-1)}{E(-1)} .
\end{equation}
The numerator of $\eta_n$ follows from \eqref{eq:rem} with the zeros of Problem 7. For $n=0$ that sum has to equal $E(0)-E(-1)$, and it does so at all four temperatures, which checks the zeros and residues together. The energies below are totals for the seven electrons.

\begin{center}
\begin{tabular}{ccccccc}
$\theta$ & $E(0)/\Delta$ & $E(-1)/\Delta$ & $\eta_2$ & $\eta_{10}$ & $\eta_{40}$ & $\eta_{\mathrm{fit}}$\\ \hline
2 & $29.57$ & $30.78$ & $2.9 \times 10^{-5}$ & $1.9 \times 10^{-13}$ & $1.3 \times 10^{-47}$ & $8.9 \times 10^{-5}$\\
1 & $14.79$ & $16.50$ & $-2.9 \times 10^{-4}$ & $5.3 \times 10^{-8}$ & $2.9 \times 10^{-28}$ & $7.0 \times 10^{-4}$\\
0.5 & $7.196$ & $10.10$ & $0.029$ & $0.059$ & $-2.3 \times 10^{-4}$ & $0.22$\\
0.25 & $2.198$ & $7.592$ & $1.9$ & $7900$ & $-7.7 \times 10^{16}$ & $0.092$
\end{tabular}
\end{center}

At $\theta=2$ and $\theta=1$, both the second-order Taylor sum and the parabola are within one percent of the fermionic energy. At $\theta=0.5$ the series still converges, and $|\eta_{40}|$ is below one percent. The slowest term of \eqref{eq:rem} there shrinks in modulus by a factor $1/R=0.867$ per order, while the parabola is too high by $22$ percent.

At $\theta=0.25$ the series diverges. In \eqref{eq:rem}, the term of each of the two poles nearest the origin grows in modulus by a factor $1/R=2.91$ per order, and $|\eta_n|$ increases through the three orders listed. The parabola is too high by $9.2$ percent, which is less than at $\theta=0.5$. The size of its error therefore does not tell me whether the series converges. By \eqref{eq:miss}, $\eta_{\mathrm{fit}}\to-1$ as $\theta\to0$, so this error passes through zero at some lower temperature before it approaches that limit.

For the seven electrons, then, the Taylor series about $\xi=0$ reaches the fermionic energy at $\theta=2$, 1 and 0.5 and fails at $\theta=0.25$, where two poles lie on the real path from $\xi=0$ to $\xi=-1$. As $\theta\to0$ the radius tends to $1/6$, and every extrapolation with fixed nodes and weights returns zero, while the fermionic energy tends to $6\Delta$.